# Swapping Contact Pairs Instead of Reversing the Field in Hall Measurements: a numerical check

```python
"""
Result under test: R_ij,kl(B) = R_kl,ij(-B), so the field-odd Hall resistance is
    [R_13,24(B) - R_24,13(B)] / 2   at one fixed field.
R_ij,kl = (V_k - V_l)/I, current I enters contact i and leaves at j.
Contacts 1,2,3,4 run counterclockwise seen from +z; B points along +z.
sigma = sheet conductivity tensor, rho = its inverse, beta = q*tau*B/m
(signed Hall angle tangent) in the silicon square, n_s = sheet density,
q = signed carrier charge. In the ring, beta is instead the local Hall
resistance over a fixed reference sheet resistance; the printed ring value
sets its scale, and in the non-uniform ring it varies with position.
Microscopic reversibility gives transpose(sigma(B)) = sigma(-B).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def fourier_derivative(count):
    """Derivative matrix for periodic functions on count equal steps."""
    wave = np.fft.fftfreq(count) * count
    if count % 2 == 0:
        wave[count // 2] = 0.0
    spectrum = np.fft.fft(np.eye(count), axis=0)
    return np.fft.ifft(1j * wave[:, None] * spectrum, axis=0).real


# ---- Kinetic equation on a Fermi contour, phase measured along the orbit ----
def kinetic_conductivity(cyclotron, magnetization):
    """Dimensionless conductivity; time unit is the mean scattering time."""
    count = 64
    phase = 2 * np.pi * np.arange(count) / count
    final, start = phase[:, None], phase[None, :]
    rate = (1 + 0.2 * np.cos(final - start)
            + 0.2 * np.cos(2 * final) * np.cos(2 * start)
            + 0.1 * (np.cos(2 * final) + np.cos(2 * start))
            + 0.15 * (np.cos(final) * np.sin(2 * start)
                      - np.sin(2 * final) * np.cos(start))
            + magnetization * np.sin(final - start)) / count
    assert rate.min() > 0
    assert np.allclose(rate.sum(axis=0), rate.sum(axis=1), atol=1e-12)
    collision = np.diag(rate.sum(axis=0)) - rate
    # The uniform projector fixes the conserved mode, which carries no current.
    operator = (cyclotron * fourier_derivative(count) + collision
                + np.ones((count, count)) / count)
    velocity = np.array([np.cos(phase) + 0.15 * np.cos(3 * phase),
                         0.6 * np.sin(phase) + 0.2 * np.cos(phase)])
    return 2 / count * velocity @ np.linalg.solve(operator, velocity.T)


kin_plus = kinetic_conductivity(0.7, 0.0)
kin_minus = kinetic_conductivity(-0.7, 0.0)
assert np.allclose(kin_plus.T, kin_minus, atol=1e-10)
assert np.max(np.abs(kin_plus - kin_minus)) > 0.1
mag_plus = kinetic_conductivity(0.7, 0.08)
mag_field_only = kinetic_conductivity(-0.7, 0.08)
mag_both = kinetic_conductivity(-0.7, -0.08)
mag_violation = np.max(np.abs(mag_plus.T - mag_field_only))
assert mag_violation > 1e-3
assert np.allclose(mag_plus.T, mag_both, atol=1e-10)


# ---- Strong-form spectral solution in a ring, radii 1 and 2 ----
def ring_resistances(field, uniform=False):
    """Return R_13,24 and R_24,13 in units of reference sheet resistance."""
    order, angles = 18, 65
    index = np.arange(order + 1)
    cheb = np.cos(np.pi * index / order)
    scale = np.ones(order + 1)
    scale[[0, -1]] = 2
    scale *= (-1.0) ** index
    gap = cheb[:, None] - cheb[None, :] + np.eye(order + 1)
    radial = np.outer(scale, 1 / scale) / gap
    radial -= np.diag(radial.sum(axis=1))
    radial *= 2
    radius = 1.5 + 0.5 * cheb
    theta = 2 * np.pi * np.arange(angles) / angles
    rad, ang = [a.ravel() for a in np.meshgrid(radius, theta, indexing="ij")]
    grad_r = np.kron(radial, np.eye(angles))
    grad_t = np.kron(np.diag(1 / radius), fourier_derivative(angles))
    if uniform:
        rho_rr, rho_tt = np.ones_like(rad), np.ones_like(rad)
        shear, beta = np.zeros_like(rad), field * np.ones_like(rad)
    else:
        rho_rr = 1 + 0.3 * np.cos(ang) * rad / 2
        rho_tt = 1.4 + 0.2 * np.sin(2 * ang)
        shear = 0.2 * np.sin(ang)
        beta = field * (1 + 0.5 * np.cos(ang - 1) * rad / 2)
    det = rho_rr * rho_tt - (shear - beta) * (shear + beta)
    flux_r = -((rho_tt / det)[:, None] * grad_r
               + (-(shear - beta) / det)[:, None] * grad_t)
    flux_t = -((-(shear + beta) / det)[:, None] * grad_r
               + (rho_rr / det)[:, None] * grad_t)
    system = (grad_r @ (rad[:, None] * flux_r)) / rad[:, None]
    system += grad_t @ flux_t
    system[:angles] = flux_r[:angles]
    system[-angles:] = flux_r[-angles:]
    size = rad.size
    bordered = np.zeros((size + 1, size + 1))
    bordered[:size, :size] = system
    bordered[angles:size - angles, size] = 1
    bordered[size, :size] = 1
    # Smooth current contacts; voltage is averaged with the same profile.
    centres = np.radians([0, 75, 180, 270])
    profiles = np.exp(20 * (np.cos(theta[None, :] - centres[:, None]) - 1))
    step = 2 * np.pi / angles
    profiles /= profiles.sum(axis=1)[:, None] * step
    pair13, pair24 = profiles[0] - profiles[2], profiles[1] - profiles[3]
    source = np.zeros((size + 1, 2))
    source[:angles, 0] = -pair13 / 2
    source[:angles, 1] = -pair24 / 2
    potential = np.linalg.solve(bordered, source)[:angles]
    return (step * pair24 @ potential[:, 0], step * pair13 @ potential[:, 1])


ring_beta = 0.8
ring_direct, ring_swapped = ring_resistances(ring_beta)
ring_reversed, _ = ring_resistances(-ring_beta)
ring_zero, _ = ring_resistances(0.0)
ring_even = (ring_direct + ring_reversed) / 2
ring_odd = (ring_direct - ring_swapped) / 2
assert abs(ring_swapped - ring_reversed) < 1e-5
assert abs(ring_direct - ring_reversed) > 0.5
assert abs(ring_even - ring_zero) > 1e-3
uni_direct, uni_swapped = ring_resistances(ring_beta, uniform=True)
uni_zero, _ = ring_resistances(0.0, uniform=True)
uni_odd = (uni_direct - uni_swapped) / 2
# Contact profiles have tiny overlapping tails, hence the 1e-3 tolerance.
assert abs(uni_odd - ring_beta) < 1e-3
assert abs(uni_direct - uni_zero - ring_beta) < 1e-3


# ---- Square silicon sheet with equipotential metal contacts ----
def square_resistances(cells, arm, sheet_res, beta):
    """Return R_13,24, R_24,13 and R_13,13 in ohm; lengths in square sides."""
    grid = np.arange(cells + 1) / cells
    x, y = [a.ravel() for a in np.meshgrid(grid, grid, indexing="ij")]
    eps = 1e-9
    low_x, low_y = x < eps, y < eps
    high_x, high_y = x > 1 - eps, y > 1 - eps
    contacts = [
        (low_y & (x <= arm + eps)) | (low_x & (y <= arm + eps)),
        low_y & (np.abs(x - 0.9) <= arm + eps),
        (high_y & (x >= 1 - arm - eps)) | (high_x & (y >= 1 - arm - eps)),
        (high_y & (x <= arm + eps)) | (low_x & (y >= 1 - arm - eps)),
    ]
    unknown = -np.ones(x.size, dtype=int)
    for number, mask in enumerate(contacts):
        unknown[mask] = number
    free = unknown < 0
    unknown[free] = 4 + np.arange(free.sum())
    nodes = np.arange(x.size).reshape(cells + 1, cells + 1)
    n00, n10 = nodes[:-1, :-1].ravel(), nodes[1:, :-1].ravel()
    n01, n11 = nodes[:-1, 1:].ravel(), nodes[1:, 1:].ravel()
    sigma = np.linalg.inv(sheet_res * np.array([[1, -beta], [beta, 1]]))
    slopes = np.array([[-1, -1], [1, 0], [0, 1]], dtype=float)
    element = 0.5 * slopes @ sigma @ slopes.T
    rows, cols, values = [], [], []
    for triangle in ((n00, n10, n01), (n11, n01, n10)):
        for a in range(3):
            for b in range(3):
                rows.append(unknown[triangle[a]])
                cols.append(unknown[triangle[b]])
                values.append(np.full(n00.size, element[a, b]))
    total = unknown.max() + 1
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(total, total)).tocsr()
    keep = np.r_[0:3, 4:total]          # contact 4 is grounded
    factor = splu(matrix[keep][:, keep].tocsc())
    current = np.zeros((total - 1, 2))
    current[0, 0], current[2, 0], current[1, 1] = 1, -1, 1
    volts = factor.solve(current)
    return volts[1, 0], volts[0, 1] - volts[2, 1], volts[0, 0] - volts[2, 0]


charge = const.e
field = 0.5                       # T
sheet_density = 5e14              # cm^-2
mobility = 80.0                   # cm^2/Vs
depth_nm = 50.0
side_mm = 10.0
drive = 1e-4                      # A
temperature = 300.0               # K
arm = 0.05                        # fraction of side
sheet_res = 1 / (charge * sheet_density * mobility)
beta = -mobility * 1e-4 * field
ideal_hall = -field / (charge * sheet_density * 1e4)

direct, swapped, two_terminal = square_resistances(160, arm, sheet_res, beta)
reversed_field, _, _ = square_resistances(160, arm, sheet_res, -beta)
hall_swap = (direct - swapped) / 2
hall_reverse = (direct - reversed_field) / 2
offset = (direct + swapped) / 2
assert abs(swapped - reversed_field) < 1e-6
coarse_direct, coarse_swapped, _ = square_resistances(80, arm, sheet_res, beta)
coarse_hall = (coarse_direct - coarse_swapped) / 2
coarse_offset = (coarse_direct + coarse_swapped) / 2
# Contact-end singularities make finite-element convergence slow.
assert abs(coarse_hall / hall_swap - 1) < 0.02
assert abs(coarse_offset / offset - 1) < 0.10
point_direct, point_swapped, _ = square_resistances(160, 0, sheet_res, beta)
point_hall = (point_direct - point_swapped) / 2
assert abs(point_hall / ideal_hall - 1) < 0.03
density_swap = field / (charge * abs(hall_swap)) * 1e-4
density_single = field / (charge * abs(direct)) * 1e-4

# ---- Sizes of neglected effects, using round or rough typical inputs ----
thermal_voltage = 5e-6            # V, in one voltage pair only
emf_error = thermal_voltage / (2 * drive * abs(hall_swap))
temp_coefficient = 1e-3           # K^-1
drift = 0.1                       # K between the two readings
drift_error = abs(offset) * temp_coefficient * drift / (2 * abs(hall_swap))
thermal_resistance = 20.0         # K/W
heating = drive**2 * two_terminal * thermal_resistance
heating_error = abs(offset) * temp_coefficient * heating / abs(hall_swap)
junction_voltage = drive * two_terminal
kt = const.k * temperature
saturation = 1e-10                # A/cm^2
area = (side_mm / 10) ** 2        # cm^2
leakage = saturation * area * np.expm1(charge * junction_voltage / kt)
leak_error = leakage / drive * two_terminal / abs(hall_swap)

# Hall factor of three equivalent pairs of ellipsoidal silicon valleys.
mass_long, mass_trans = 0.92, 0.19
small_field = 1e-4
cross = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]])
valley_sigma = np.zeros((3, 3))
for axis in range(3):
    masses = np.full(3, mass_trans)
    masses[axis] = mass_long
    valley_sigma += np.linalg.inv(np.diag(masses) - small_field * cross) / 3
mass_factor = np.linalg.inv(valley_sigma)[1, 0] / small_field
ratio = mass_long / mass_trans
assert abs(mass_factor - 3 * ratio * (ratio + 2) / (2 * ratio + 1)**2) < 1e-4

# Degeneracy and energy-dependent scattering time tau proportional to E^s.
volume_density = sheet_density / (depth_nm * 1e-7)
dos_mass = (mass_long * mass_trans**2) ** (1 / 3) * const.m_e
band_density = 12 * (2 * np.pi * dos_mass * kt / const.h**2)**1.5 * 1e-6


def filling(eta):
    integral = quad(lambda e: np.sqrt(e) / (np.exp(e - eta) + 1),
                    0, max(eta, 0) + 40)[0]
    return 2 / np.sqrt(np.pi) * integral


eta = brentq(lambda z: filling(z) - volume_density / band_density, -10, 30)


def energy_factor(power):
    def moment(exponent):
        return quad(lambda e: e**exponent / (4 * np.cosh((e - eta) / 2)**2),
                    0, max(eta, 0) + 40)[0]
    return moment(1.5 + 2 * power) * moment(1.5) / moment(1.5 + power)**2


factor_phonon, factor_impurity = energy_factor(-0.5), energy_factor(1.5)

print(f"kinetic: cyclotron frequency x scattering time = {0.7:.1f}")
print(f"kinetic sigma_xy(+B) = {kin_plus[0, 1]:.5f} (dimensionless)")
print(f"kinetic sigma_yx(-B) = {kin_minus[1, 0]:.5f} (dimensionless)")
print(f"kinetic sigma_xy(-B) = {kin_minus[0, 1]:.5f} (dimensionless)")
print(f"magnetized: largest mismatch, B alone reversed = {mag_violation:.5f}")
print("ring resistances below: units of reference sheet resistance")
print(f"ring field parameter beta = {ring_beta:.2f}")
print(f"ring R_13,24(+B) = {ring_direct:.6f}")
print(f"ring R_24,13(+B) = {ring_swapped:.6f}")
print(f"ring R_13,24(-B) = {ring_reversed:.6f}")
print(f"ring swap-reversal mismatch = {abs(ring_swapped-ring_reversed):.1e}")
print(f"ring R_13,24(0) = {ring_zero:.6f}")
print(f"ring field-even part at B = {ring_even:.6f}")
print(f"ring field-odd part at B = {ring_odd:.6f}")
print(f"uniform ring field-odd part = {uni_odd:.6f}")
print(f"silicon square side = {side_mm:.1f} mm")
print(f"contact arm = {arm * side_mm:.2f} mm")
print(f"contact 2 centre from its corner = {(1 - 0.9) * side_mm:.2f} mm")
print(f"sheet density input = {sheet_density:.3e} cm^-2")
print(f"mobility input = {mobility:.1f} cm^2/Vs")
print(f"layer depth = {depth_nm:.1f} nm; temperature = {temperature:.0f} K")
print(f"field = {field:.2f} T; current = {drive * 1e3:.2f} mA")
print(f"sheet resistance = {sheet_res:.3f} ohm/sq")
print(f"signed beta = {beta:.5f}")
print(f"silicon R_13,24(+B) = {direct:.5f} ohm")
print(f"silicon R_24,13(+B) = {swapped:.5f} ohm")
print(f"silicon R_13,24(-B) = {reversed_field:.5f} ohm")
print(f"misalignment offset = {offset:.5f} ohm")
print(f"Hall resistance by swap = {hall_swap:.5f} ohm")
print(f"Hall resistance by reversal = {hall_reverse:.5f} ohm")
print(f"ideal point-contact Hall resistance = {ideal_hall:.5f} ohm")
print(f"one-node-contact Hall resistance = {point_hall:.5f} ohm")
print(f"finite-contact Hall change = {100*(hall_swap/ideal_hall-1):.2f} %")
print(f"Hall mesh change, 80 to 160 = {100*(hall_swap/coarse_hall-1):.3f} %")
print(f"offset mesh change, 80 to 160 = {100*(offset/coarse_offset-1):.3f} %")
print(f"sheet density from swap = {density_swap:.4e} cm^-2")
print(f"apparent density, one reading = {density_single:.4e} cm^-2")
print(f"Hall voltage = {hall_swap * drive * 1e6:.2f} uV")
print(f"offset voltage = {offset * drive * 1e6:.2f} uV")
print(f"thermal voltage {thermal_voltage*1e6:.1f} uV: {100*emf_error:.2f} %")
print(f"temperature coefficient = {temp_coefficient:.1e} K^-1")
print(f"drift {drift:.2f} K: Hall error = {100 * drift_error:.4f} %")
print(f"two-terminal sheet resistance = {two_terminal:.2f} ohm")
print(f"thermal resistance = {thermal_resistance:.1f} K/W")
print(f"self-heating = {heating:.2e} K; error = {100*heating_error:.2e} %")
print(f"junction voltage = {junction_voltage * 1e3:.2f} mV")
print(f"junction saturation current = {saturation:.1e} A/cm^2")
print(f"junction leakage estimate = {leakage:.2e} A")
print(f"leakage Hall error, pessimistic scale = {100 * leak_error:.3f} %")
print(f"valley masses = {mass_long:.2f}, {mass_trans:.2f} electron masses")
print(f"anisotropic-mass Hall factor = {mass_factor:.4f}")
print(f"volume density = {volume_density:.3e} cm^-3")
print(f"Fermi energy above band edge = {eta * kt / charge:.4f} eV")
print(f"energy Hall factor, tau ~ E^-1/2 = {factor_phonon:.4f}")
print(f"energy Hall factor, tau ~ E^3/2 = {factor_impurity:.4f}")
print("done: every assertion held")
```

It prints:

```
kinetic: cyclotron frequency x scattering time = 0.7
kinetic sigma_xy(+B) = -0.19104 (dimensionless)
kinetic sigma_yx(-B) = -0.19104 (dimensionless)
kinetic sigma_xy(-B) = 0.45279 (dimensionless)
magnetized: largest mismatch, B alone reversed = 0.05614
ring resistances below: units of reference sheet resistance
ring field parameter beta = 0.80
ring R_13,24(+B) = 0.832169
ring R_24,13(+B) = -0.790309
ring R_13,24(-B) = -0.790309
ring swap-reversal mismatch = 3.9e-12
ring R_13,24(0) = 0.014857
ring field-even part at B = 0.020930
ring field-odd part at B = 0.811239
uniform ring field-odd part = 0.799976
silicon square side = 10.0 mm
contact arm = 0.50 mm
contact 2 centre from its corner = 1.00 mm
sheet density input = 5.000e+14 cm^-2
mobility input = 80.0 cm^2/Vs
layer depth = 50.0 nm; temperature = 300 K
field = 0.50 T; current = 0.10 mA
sheet resistance = 156.038 ohm/sq
signed beta = -0.00400
silicon R_13,24(+B) = 1.55552 ohm
silicon R_24,13(+B) = 2.78803 ohm
silicon R_13,24(-B) = 2.78803 ohm
misalignment offset = 2.17177 ohm
Hall resistance by swap = -0.61626 ohm
Hall resistance by reversal = -0.61626 ohm
ideal point-contact Hall resistance = -0.62415 ohm
one-node-contact Hall resistance = -0.62446 ohm
finite-contact Hall change = -1.26 %
Hall mesh change, 80 to 160 = -0.010 %
offset mesh change, 80 to 160 = -1.674 %
sheet density from swap = 5.0640e+14 cm^-2
apparent density, one reading = 2.0063e+14 cm^-2
Hall voltage = -61.63 uV
offset voltage = 217.18 uV
thermal voltage 5.0 uV: 4.06 %
temperature coefficient = 1.0e-03 K^-1
drift 0.10 K: Hall error = 0.0176 %
two-terminal sheet resistance = 601.58 ohm
thermal resistance = 20.0 K/W
self-heating = 1.20e-04 K; error = 4.24e-05 %
junction voltage = 60.16 mV
junction saturation current = 1.0e-10 A/cm^2
junction leakage estimate = 9.25e-10 A
leakage Hall error, pessimistic scale = 0.903 %
valley masses = 0.92, 0.19 electron masses
anisotropic-mass Hall factor = 0.8707
volume density = 1.000e+20 cm^-3
Fermi energy above band edge = 0.0652 eV
energy Hall factor, tau ~ E^-1/2 = 1.0642
energy Hall factor, tau ~ E^3/2 = 1.4011
done: every assertion held
```
